# The Collinear H3 Exchange Barrier in the Local Spin-Density Approximation: a program that tests the result

```python
# RESULT UNDER TEST: the local spin-density approximation (LSDA) puts collinear
# symmetric H3 below separated H + H2, whereas full configuration interaction
# (FCI) and unrestricted Hartree-Fock (UHF) put it above.
# barrier = min_R E(H3;R,R) - E(H) - min_r E(H2;r), nuclei fixed.
# Energies in hartree, lengths in bohr. U = self-repulsion of a density,
# Ex = exchange energy, Ec = correlation energy. FCI is exact only in its basis.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, dft, ao2mo, fci, lib

lib.num_threads(1)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
DIRAC = -0.75 * (6 / np.pi) ** (1 / 3)


def molecule(positions, basis="cc-pvtz"):
    return gto.M(atom=[("H", (0.0, 0.0, z)) for z in positions], unit="Bohr",
                 basis=basis, spin=len(positions) % 2, verbose=0)


def h3(r1, r2, basis="cc-pvtz"):
    return molecule([-r1, 0.0, r2], basis)


def h2(r, basis="cc-pvtz"):
    return molecule([0.0, r], basis)


def lsda(mol, guess=None, grid=(50, 194)):
    mf = dft.UKS(mol)
    mf.xc = "LDA_X,LDA_C_PW"
    mf.grids.atom_grid = {"H": grid}
    mf.conv_tol = 1e-9
    mf.chkfile = None
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def minimum_on_line(energy, lengths):
    lengths = np.array(lengths)
    centre = lengths.mean()
    cubic = np.polyfit(lengths - centre, [energy(x) for x in lengths], 3)
    best = minimize_scalar(lambda x: np.polyval(cubic, x - centre),
                           bounds=(lengths[0], lengths[-1]), method="bounded").x
    assert lengths[0] + 0.005 < best < lengths[-1] - 0.005
    return best


def core_hamiltonian(mol):
    return mol.intor("int1e_kin") + mol.intor("int1e_nuc")


def orbital_integrals(mol, orbitals):
    n = orbitals.shape[1]
    one = orbitals.T @ core_hamiltonian(mol) @ orbitals
    two = ao2mo.kernel(mol.intor("int2e", aosym="s8"), orbitals)
    return one, ao2mo.restore(1, two, n)


def fci_h(basis="cc-pvtz"):
    mol = molecule([0.0], basis)
    return eigh(core_hamiltonian(mol), mol.intor("int1e_ovlp"))[0][0]


def fci_h2(r, basis="cc-pvtz"):
    mol = h2(r, basis)
    s, v = np.linalg.eigh(mol.intor("int1e_ovlp"))
    one, two = orbital_integrals(mol, v / np.sqrt(s))
    n = len(one)
    ham = two.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    ham = ham + np.kron(one, np.eye(n)) + np.kron(np.eye(n), one)
    low = eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0]
    return low + mol.energy_nuc()


def antisymmetric(psi):
    # Exact removal of Pauli-forbidden parts, which rounding would feed.
    return 0.5 * (psi - psi.transpose(1, 0, 2))


def lowest_eigenvalue(apply, guess, diagonal):
    vectors = [guess / np.linalg.norm(guess)]
    images = [apply(vectors[0])]
    for _ in range(70):
        sub = np.array([[np.vdot(v, w) for w in images] for v in vectors])
        values, coeff = np.linalg.eigh((sub + sub.T) / 2)
        c = coeff[:, 0]
        residual = sum(a * (w - values[0] * v)
                       for a, v, w in zip(c, vectors, images))
        if np.linalg.norm(residual) < 1e-5:
            return values[0]
        gap = values[0] - diagonal
        new = antisymmetric(residual / np.where(np.abs(gap) < 0.01, -0.01, gap))
        new = new / np.linalg.norm(new)
        for _ in range(2):
            for v in vectors:
                new = new - np.vdot(v, new) * v
            new = new / np.linalg.norm(new)
        vectors.append(new)
        images.append(apply(new))
    raise RuntimeError("eigenvalue iteration did not converge")


def fci_h3(mol, compare=False):
    # psi[i,j,k]: two up electrons in i,j (antisymmetric), one down in k
    mf = scf.ROHF(mol)
    mf.chkfile = None
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    one, two = orbital_integrals(mol, np.asarray(mf.mo_coeff))
    n = len(one)
    pair = np.ascontiguousarray(two.transpose(0, 2, 1, 3)).reshape(n * n, n * n)

    def apply(psi):
        moved = np.ascontiguousarray(psi.transpose(0, 2, 1)).reshape(n * n, n)
        first = (pair @ moved).reshape(n, n, n).transpose(0, 2, 1)
        first = first + np.tensordot(one, psi, axes=(1, 0))
        up_pair = (pair @ psi.reshape(n * n, n)).reshape(n, n, n)
        return antisymmetric(2 * first + psi @ one + up_pair)

    e = np.diag(one)
    coul = np.einsum("iijj->ij", two)
    exch = np.einsum("ijji->ij", two)
    diagonal = (e[:, None, None] + e[None, :, None] + e[None, None, :]
                + (coul - exch)[:, :, None] + coul[:, None, :] + coul[None, :, :])
    occupation = np.asarray(mf.mo_occ)
    paired = int(np.argmin(np.abs(occupation - 2)))
    lone = int(np.argmin(np.abs(occupation - 1)))
    guess = np.zeros((n, n, n))
    guess[paired, lone, paired], guess[lone, paired, paired] = 1.0, -1.0
    energy = lowest_eigenvalue(apply, guess, diagonal) + mol.energy_nuc()
    if compare:
        other = fci.direct_spin1.kernel(one, two, n, (2, 1))[0] + mol.energy_nuc()
        assert abs(energy - other) < 1e-7
    return energy


def spin_density(mol, coords, dm):
    ao = dft.numint.eval_ao(mol, coords)
    return np.maximum(((ao @ dm) * ao).sum(axis=1), 0.0)


def energy_parts(mf):
    mol, dm = mf.mol, np.asarray(mf.make_rdm1())
    vj, vk = scf.hf.get_jk(mol, dm)
    n = [spin_density(mol, mf.grids.coords, d) for d in dm]
    w = mf.grids.weights
    local = np.array([DIRAC * np.dot(w, x ** (4 / 3)) for x in n])
    exact = np.array([-0.5 * np.sum(d * k) for d, k in zip(dm, vk)])
    self_u = np.array([0.5 * np.sum(d * j) for d, j in zip(dm, vj)])
    eps = dft.libxc.eval_xc(",LDA_C_PW", (n[0], n[1]), spin=1)[0]
    corr = np.dot(w, (n[0] + n[1]) * eps)
    total = dm[0] + dm[1]
    rest = (np.sum(total * core_hamiltonian(mol))
            + 0.5 * np.sum(total * (vj[0] + vj[1])) + mol.energy_nuc())
    assert abs(rest + local.sum() + corr - mf.e_tot) < 2e-6
    return dict(rest=rest, local=local, exact=exact, self_u=self_u, corr=corr)


# ---------- LSDA: separated fragments and symmetric H3 ----------
atom = lsda(molecule([0.0]))
r_lsda = minimum_on_line(lambda r: lsda(h2(r)).e_tot, [1.36, 1.43, 1.50, 1.57])
dimer = lsda(h2(r_lsda))
R_lsda = minimum_on_line(lambda r: lsda(h3(r, r)).e_tot, [1.68, 1.76, 1.84, 1.92])
trimer = lsda(h3(R_lsda, R_lsda))
separated = atom.e_tot + dimer.e_tot
barrier_lsda = trimer.e_tot - separated
assert barrier_lsda < -1e-3

# The separated reference must agree with one calculation on distant fragments.
distant = lsda(h3(10.0, r_lsda)).e_tot
assert abs(distant - separated) < 1e-4

# A spin-polarized start for H2 must not find a lower solution.
atom_dm = np.asarray(atom.make_rdm1())[0]
nao = len(atom_dm)
polar = np.zeros((2, 2 * nao, 2 * nao))
polar[0, :nao, :nao] = atom_dm
polar[1, nao:, nao:] = atom_dm
assert abs(lsda(h2(r_lsda), polar).e_tot - dimer.e_tot) < 2e-6

# Path with constant total bond order, through the symmetric optimum.
decay = (R_lsda - r_lsda) / np.log(2)
path = []
for r1 in (2.2, 2.8, 3.6):
    r2 = r_lsda - decay * np.log(1 - np.exp(-(r1 - r_lsda) / decay))
    point = lsda(h3(r1, r2))
    path.append((r1, r2, point.e_tot - separated))
    if r1 == 2.2:
        lopsided = np.asarray(point.make_rdm1())
assert abs(lsda(h3(R_lsda, R_lsda), lopsided).e_tot - trimer.e_tot) < 2e-6
SHIFT = 0.15
lsda_shift = lsda(h3(R_lsda + SHIFT, R_lsda - SHIFT)).e_tot - trimer.e_tot

# Larger basis and finer grid together.
big = "aug-cc-pvtz"
fine = (60, 302)
barrier_big = (lsda(h3(R_lsda, R_lsda, big), grid=fine).e_tot
               - lsda(h2(r_lsda, big), grid=fine).e_tot
               - lsda(molecule([0.0], big), grid=fine).e_tot)
assert barrier_big < 0 and abs(barrier_big - barrier_lsda) < 0.5 * abs(barrier_lsda)

# ---------- FCI reference and UHF ----------
r_fci = minimum_on_line(fci_h2, [1.30, 1.37, 1.44, 1.51])
R_fci = minimum_on_line(lambda r: fci_h3(h3(r, r)), [1.65, 1.72, 1.79, 1.86])
e_h, e_h2, e_h3 = fci_h(), fci_h2(r_fci), fci_h3(h3(R_fci, R_fci))
barrier_fci = e_h3 - e_h - e_h2
fci_shift = fci_h3(h3(R_fci + SHIFT, R_fci - SHIFT)) - e_h3
assert barrier_fci > 0 and fci_shift < 0

small = "cc-pvdz"
small_sum = fci_h(small) + fci_h2(r_fci, small)
barrier_small = fci_h3(h3(R_fci, R_fci, small), compare=True) - small_sum
assert abs(fci_h3(h3(12.0, r_fci, small)) - small_sum) < 2e-5
assert barrier_small > 0 and abs(barrier_small - barrier_fci) < barrier_fci / 3


def uhf_energy(mol):
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    return mf.e_tot


barrier_uhf = uhf_energy(h3(R_fci, R_fci)) - uhf_energy(h2(r_fci)) - e_h
assert barrier_uhf > 0

# ---------- replace only exchange, keeping the LSDA orbitals ----------
pa, pd, pt = energy_parts(atom), energy_parts(dimer), energy_parts(trimer)


def reaction_change(f):
    return f(pt) - f(pa) - f(pd)


d_rest = reaction_change(lambda p: p["rest"])
d_local = reaction_change(lambda p: p["local"].sum())
d_exact = reaction_change(lambda p: p["exact"].sum())
d_corr = reaction_change(lambda p: p["corr"])
replaced = d_rest + d_exact + d_corr
assert replaced > 0 and d_local < d_exact
# A lone electron in a spin channel: exact exchange cancels self-repulsion.
for parts, spin in ((pa, 0), (pd, 0), (pd, 1), (pt, 1)):
    assert abs(parts["exact"][spin] + parts["self_u"][spin]) < 1e-8
err_a, err_d, err_t = [p["local"] - p["exact"] for p in (pa, pd, pt)]

# ---------- one electron shared by two distant protons ----------
r = np.linspace(0.0, 30.0, 30001)
density = np.exp(-2 * r) / np.pi
eps_x = dft.libxc.eval_xc("LDA_X,", (density, np.zeros_like(r)), spin=1)[0]
ex_numeric = simpson(4 * np.pi * r**2 * density * eps_x, x=r)
ex_1s = -(81 / 256) * (6 / np.pi**2) ** (1 / 3)
assert abs(ex_numeric - ex_1s) < 1e-6
safe = np.maximum(r, 1e-12)
r2_potential = safe - np.exp(-2 * safe) * (safe**2 + safe)
u_numeric = simpson(2 * np.pi * density * r2_potential, x=r)
u_1s = 5 / 16
assert abs(u_numeric - u_1s) < 1e-6


def one_electron_terms(mol, orbital):
    dm = np.outer(orbital, orbital)
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = {"H": (60, 194)}
    grid.build()
    n = spin_density(mol, grid.coords, dm)
    vj = scf.hf.get_jk(mol, dm)[0]
    return 0.5 * np.sum(dm * vj), DIRAC * np.dot(grid.weights, n ** (4 / 3))


single = molecule([0.0])
orbital = eigh(core_hamiltonian(single), single.intor("int1e_ovlp"))[1][:, 0]
DISTANCE = 20.0
u_one, x_one = one_electron_terms(single, orbital)
u_two, x_two = one_electron_terms(h2(DISTANCE),
                                  np.concatenate([orbital, orbital]) / np.sqrt(2))
assert abs(u_two - (u_one / 2 + 1 / (4 * DISTANCE))) < 1e-4
assert abs(x_two - x_one / 2 ** (1 / 3)) < 3e-4
whole = u_1s + ex_1s
shared = u_1s / 2 + ex_1s / 2 ** (1 / 3)
assert shared < 0 < whole

# ---------- output ----------


def show(label, value, unit="hartree", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Main basis cc-pVTZ; LSDA = Dirac exchange + Perdew-Wang correlation")
show("LSDA H2 distance", r_lsda, "bohr", 3)
show("LSDA symmetric H3 neighbour distance", R_lsda, "bohr", 3)
show("LSDA energy H", atom.e_tot)
show("LSDA energy H2", dimer.e_tot)
show("LSDA energy H + H2", separated)
show("LSDA energy H3", trimer.e_tot)
show("LSDA barrier", barrier_lsda)
show("LSDA barrier", barrier_lsda * HARTREE_EV, "eV", 3)
show("LSDA barrier, aug-cc-pVTZ and finer grid", barrier_big)
show("LSDA distant H...H2 minus separated sum", distant - separated, digits=6)
show("FCI H2 distance", r_fci, "bohr", 3)
show("FCI symmetric H3 neighbour distance", R_fci, "bohr", 3)
show("FCI energy H", e_h)
show("FCI energy H2", e_h2)
show("FCI energy H + H2", e_h + e_h2)
show("FCI energy H3", e_h3)
show("FCI barrier", barrier_fci)
show("FCI barrier", barrier_fci * HARTREE_EV, "eV", 3)
show("FCI barrier, cc-pVDZ at same distances", barrier_small)
show("UHF barrier at FCI distances", barrier_uhf)
show("UHF barrier at FCI distances", barrier_uhf * HARTREE_EV, "eV", 3)
show("LSDA barrier minus FCI barrier", barrier_lsda - barrier_fci)
show("Middle-atom displacement", SHIFT, "bohr", 2)
show("FCI energy change on displacement", fci_shift, digits=6)
show("LSDA energy change on displacement", lsda_shift, digits=6)
print("Changes from H + H2 to H3, LSDA orbitals:")
show("  one-electron + Hartree + nuclear", d_rest)
show("  LSDA exchange", d_local)
show("  exact exchange", d_exact)
show("  LSDA correlation", d_corr)
show("  barrier with exact exchange + LSDA correlation", replaced)
show("  barrier with exact exchange, no correlation", d_rest + d_exact)
print("Exchange error, LSDA minus exact, per spin channel:")
show("  H, up", err_a[0])
show("  H2, each spin", err_d[0])
show("  H3, up (two electrons)", err_t[0])
show("  H3, down (one electron)", err_t[1])
show("  total H3 minus total H + H2", d_local - d_exact)
show("1s self-repulsion U1", u_1s)
show("1s LSDA exchange Ex1", ex_1s)
show("U + Ex, electron on one proton", whole)
show("U + Ex, shared by two protons at infinity", shared)
show("Sharing change in LSDA (exact: zero)", shared - whole)
show("Path decay length a", decay, "bohr", 3)
for r1, r2, energy in path:
    print(f"LSDA path r1={r1:.2f} bohr, r2={r2:.3f} bohr: {energy:.5f} hartree")
show("Highest sampled LSDA path energy", max(p[2] for p in path))
print("ALL CHECKS PASSED")
```

Running it gives:

```
Main basis cc-pVTZ; LSDA = Dirac exchange + Perdew-Wang correlation
LSDA H2 distance: 1.448 bohr
LSDA symmetric H3 neighbour distance: 1.796 bohr
LSDA energy H: -0.47839 hartree
LSDA energy H2: -1.13710 hartree
LSDA energy H + H2: -1.61548 hartree
LSDA energy H3: -1.61958 hartree
LSDA barrier: -0.00410 hartree
LSDA barrier: -0.111 eV
LSDA barrier, aug-cc-pVTZ and finer grid: -0.00412 hartree
LSDA distant H...H2 minus separated sum: -0.000007 hartree
FCI H2 distance: 1.403 bohr
FCI symmetric H3 neighbour distance: 1.758 bohr
FCI energy H: -0.49981 hartree
FCI energy H2: -1.17234 hartree
FCI energy H + H2: -1.67215 hartree
FCI energy H3: -1.65631 hartree
FCI barrier: 0.01584 hartree
FCI barrier: 0.431 eV
FCI barrier, cc-pVDZ at same distances: 0.01621 hartree
UHF barrier at FCI distances: 0.02797 hartree
UHF barrier at FCI distances: 0.761 eV
LSDA barrier minus FCI barrier: -0.01993 hartree
Middle-atom displacement: 0.15 bohr
FCI energy change on displacement: -0.000534 hartree
LSDA energy change on displacement: 0.000281 hartree
Changes from H + H2 to H3, LSDA orbitals:
  one-electron + Hartree + nuclear: 0.00465 hartree
  LSDA exchange: 0.00462 hartree
  exact exchange: 0.02778 hartree
  LSDA correlation: -0.01336 hartree
  barrier with exact exchange + LSDA correlation: 0.01906 hartree
  barrier with exact exchange, no correlation: 0.03242 hartree
Exchange error, LSDA minus exact, per spin channel:
  H, up: 0.04232 hartree
  H2, each spin: 0.04398 hartree
  H3, up (two electrons): 0.07309 hartree
  H3, down (one electron): 0.03403 hartree
  total H3 minus total H + H2: -0.02316 hartree
1s self-repulsion U1: 0.31250 hartree
1s LSDA exchange Ex1: -0.26804 hartree
U + Ex, electron on one proton: 0.04446 hartree
U + Ex, shared by two protons at infinity: -0.05649 hartree
Sharing change in LSDA (exact: zero): -0.10095 hartree
Path decay length a: 0.502 bohr
LSDA path r1=2.20 bohr, r2=1.575 bohr: -0.00344 hartree
LSDA path r1=2.80 bohr, r2=1.483 bohr: -0.00268 hartree
LSDA path r1=3.60 bohr, r2=1.455 bohr: -0.00217 hartree
Highest sampled LSDA path energy: -0.00217 hartree
ALL CHECKS PASSED
```
